**Crossing of the Γ and X conduction valleys in compressed GaAs**

The program tests the linear estimate P_c = D/(g_Γ − g_X), where D is the X–Γ separation at zero pressure and g_Γ and g_X are the pressure coefficients of the two gaps. It asserts that a scan for the lowest valley finds the same crossing, and that the L valleys intervene in random parameter sets when their crossing with Γ comes first. It also asserts the strain formulas against full stiffness equations, the error formula against random sampling, and the logarithmic stiffening formula against numerical integration. The dilute equal-population formula is asserted against a Fermi–Dirac sum over wavevectors. With rough GaAs inputs the output gives P_c = 3.90 GPa, with 0.25 GPa from the assumed input errors. Two models of stiffening move the crossing to 4.39 and 4.52 GPa. At 300 K, dilute electrons are shared equally between Γ and X already at 3.10 GPa.

## Program and output

```python
# Result under test: the X valleys of GaAs reach the Gamma minimum at
#   P_c = D_X / (g_G - g_X)
# D_X: X minus Gamma energy at zero pressure (eV)
# g_G, g_X, g_L: pressure coefficients of the gaps from the valence top (eV/GPa)
# All material inputs are rough typical values for GaAs.
# The program also sizes effects left out of this linear estimate.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

hartree_J = const.physical_constants["Hartree energy"][0]
hartree_eV = hartree_J / const.e
bohr_m = const.physical_constants["Bohr radius"][0]
pressure_au_GPa = hartree_J / bohr_m**3 / 1e9

gap_G, D_X, D_L = 1.42, 0.48, 0.29
g_G, g_X, g_L = 0.11, -0.013, 0.055
err_D, err_gG, err_gX = 0.02, 0.005, 0.003
D_X_cold = 0.46
C11, C12, C44 = 119.0, 54.0, 59.0
B_prime = 4.5
lattice0 = 5.65
Xi_u, extra_stress = 6.5, 0.1
m_G, mX_l, mX_t, mL_l, mL_t = 0.067, 1.3, 0.23, 1.9, 0.075
temperature, density_cm3 = 300.0, 1e17
phase_limit = 17.0
closing_rate = g_G - g_X
P_c = D_X / closing_rate

# Lowest valley found by a direct scan over pressure
pressures = np.linspace(0.0, 12.0, 2401)


def lowest_valley(dx, dl):
    levels = np.array([g_G * pressures,
                       dl + g_L * pressures,
                       dx + g_X * pressures])
    return np.argmin(levels, axis=0)


order = lowest_valley(D_X, D_L)
first_X = np.argmax(order == 2)
assert order[0] == 0 and np.all(order[first_X:] == 2)
assert not np.any(order == 1)
assert pressures[first_X - 1] <= P_c <= pressures[first_X]

# L intervenes exactly when its crossing with Gamma comes before that of X
rng = np.random.default_rng(7)
seen = set()
for _ in range(300):
    dx, dl = rng.uniform(0.3, 0.6), rng.uniform(0.1, 0.5)
    lead = dx / closing_rate - dl / (g_G - g_L)
    if abs(lead) > 0.05:
        found_L = bool(np.any(lowest_valley(dx, dl) == 1))
        assert found_L == (lead > 0)
        seen.add(found_L)
assert seen == {True, False}
P_L = D_L / (g_G - g_L)
L_above = D_L - (g_G - g_L) * P_c

# Strain from the full cubic stiffness equations
stiffness = np.diag([C11, C11, C11, C44, C44, C44])
for i in range(3):
    for j in range(3):
        if i != j:
            stiffness[i, j] = C12
B0 = (C11 + 2 * C12) / 3
strain = np.linalg.solve(stiffness, -P_c * np.array([1, 1, 1, 0, 0, 0]))
assert np.isclose(strain[:3].sum(), -P_c / B0, rtol=1e-10)
assert np.ptp(Xi_u * strain[:3]) < 1e-12
uniaxial = np.linalg.solve(
    stiffness, -extra_stress * np.array([0, 0, 1, 0, 0, 0]))
valley_shifts = Xi_u * (uniaxial[:3] - uniaxial[:3].mean())
valley_drop = 2 * Xi_u * extra_stress / (3 * (C11 - C12))
assert np.isclose(-valley_shifts.min(), valley_drop, rtol=1e-10)

# Error propagation against random sampling
relative_error = np.sqrt((err_D / D_X)**2
                         + (err_gG**2 + err_gX**2) / closing_rate**2)
P_error = P_c * relative_error
samples = rng.normal(D_X, err_D, 200000) / (
    rng.normal(g_G, err_gG, 200000) - rng.normal(g_X, err_gX, 200000))
# Two percent is reserved for sampling noise; one more for nonlinear terms
assert abs(samples.std() / P_error - 1) < 0.03

# Stiffening under pressure, bulk modulus B0 + B_prime P
P_logV = B0 / B_prime * (np.exp(B_prime * P_c / B0) - 1)


def separation_logV(p):
    compression = quad(lambda q: 1 / (B0 + B_prime * q), 0, p)[0]
    return D_X - closing_rate * B0 * compression


assert abs(brentq(separation_logV, 0, 10) - P_logV) < 1e-8


def volume_ratio(p):
    return np.exp(-quad(lambda q: 1 / (B0 + B_prime * q), 0, p)[0])


P_linV = brentq(
    lambda p: D_X - closing_rate * B0 * (1 - volume_ratio(p)), 0, 10)
lattice_c = lattice0 * volume_ratio(P_c)**(1 / 3)

# Populations: analytic dilute formula and a three-dimensional k sum
kT = const.k * temperature / const.e
kT_au = kT / hartree_eV
m_X = 3**(2 / 3) * (mX_l * mX_t**2)**(1 / 3)
m_L = 4**(2 / 3) * (mL_l * mL_t**2)**(1 / 3)
state_ratio = (m_X / m_G)**1.5
P_equal = P_c - kT * np.log(state_ratio) / closing_rate

n_k, k_max = 105, 0.30
dk = k_max / n_k
k2 = ((np.arange(n_k) + 0.5) * dk)**2
kx2, ky2, kz2 = k2[:, None, None], k2[None, :, None], k2[None, None, :]
energy_G = (kx2 + ky2 + kz2) / (2 * m_G * kT_au)
energy_X = ((kx2 + ky2) / mX_t + kz2 / mX_l) / (2 * kT_au)


def chemical_potential(energy, valleys, target):
    # Level relative to the valley minimum, in units of kT
    weight = valleys * 8 * dk**3 / (4 * np.pi**3)

    def mismatch(eta):
        return np.log(weight * expit(eta - energy).sum() / target)
    return brentq(mismatch, -30, 10, xtol=1e-8)


def equal_population_pressure(n_cm3):
    half = 0.5 * n_cm3 * 1e6 * bohr_m**3
    eta_G = chemical_potential(energy_G, 1, half)
    eta_X = chemical_potential(energy_X, 3, half)
    return (D_X - kT * (eta_G - eta_X)) / closing_rate


assert abs(equal_population_pressure(1e14) - P_equal) < 1e-3
P_equal_FD = equal_population_pressure(density_cm3)


def mass_growth_balance(p):
    mass = m_G * (gap_G + g_G * p) / gap_G
    return D_X - closing_rate * p - 1.5 * kT * np.log(m_X / mass)


P_equal_mass = brentq(mass_growth_balance, 0, 10)
weight_X = state_ratio * np.exp(-(D_X - closing_rate * P_equal) / kT)
weight_L = (m_L / m_G)**1.5 * np.exp(
    -(D_L - (g_G - g_L) * P_equal) / kT)
L_share = weight_L / (1 + weight_X + weight_L)
X_to_G_at_crossing = state_ratio

print(f"input Gamma gap, rough: {gap_G:.2f} eV")
print(f"input X-Gamma separation, rough: {D_X:.2f} +- {err_D:.2f} eV")
print(f"input L-Gamma separation, rough: {D_L:.2f} eV")
print(f"input Gamma coefficient: {g_G:.3f} +- {err_gG:.3f} eV/GPa")
print(f"input X coefficient: {g_X:.3f} +- {err_gX:.3f} eV/GPa")
print(f"input L coefficient: {g_L:.3f} eV/GPa")
print(f"input C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"input bulk-modulus pressure slope: {B_prime:.1f} (no unit)")
print(f"input Gamma mass: {m_G:.3f} electron masses")
print(f"input X masses l, t: {mX_l:.2f}, {mX_t:.2f} electron masses")
print(f"input L masses l, t: {mL_l:.2f}, {mL_t:.3f} electron masses")
print(f"input temperature: {temperature:.0f} K")
print(f"input electron density: {density_cm3:.0e} cm^-3")
print(f"closing rate: {closing_rate:.3f} eV/GPa")
print(f"LINEAR CROSSING PRESSURE: {P_c:.2f} GPa")
print(f"same in kbar: {10 * P_c:.0f} kbar")
print(f"same in atomic units: {P_c / pressure_au_GPa:.3e} hartree/bohr^3")
print(f"uncertainty from inputs: {P_error:.2f} GPa")
print(f"Gamma rise at crossing: {g_G * P_c:.3f} eV")
print(f"X shift at crossing: {g_X * P_c:.3f} eV")
print(f"Gamma share of closing: {100 * g_G / closing_rate:.0f} percent")
print(f"gap at crossing: {gap_G + g_G * P_c:.2f} eV")
print(f"crossing if X stayed fixed: {D_X / g_G:.2f} GPa")
print(f"Gamma-L crossing: {P_L:.2f} GPa")
print(f"L above Gamma at X crossing: {L_above:.3f} eV")
print(f"bulk modulus: {B0:.1f} GPa")
print(f"linear volume strain at crossing: {strain[:3].sum():.4f} (no unit)")
print(f"Gamma gap deformation potential: {-B0 * g_G:.2f} eV")
print(f"X gap deformation potential: {-B0 * g_X:.2f} eV")
print(f"lattice constant at P=0, rough: {lattice0:.2f} angstrom")
print(f"lattice constant at crossing: {lattice_c:.2f} angstrom")
print(f"crossing, gaps linear in ln V: {P_logV:.2f} GPa")
print(f"crossing, gaps linear in V: {P_linV:.2f} GPa")
print(f"low-temperature separation, rough: {D_X_cold:.2f} eV")
print(f"low-temperature crossing: {D_X_cold / closing_rate:.2f} GPa")
print(f"thermal energy: {kT:.4f} eV")
print(f"X density-of-states mass: {m_X:.3f} electron masses")
print(f"X/Gamma electron ratio at crossing: {X_to_G_at_crossing:.1f}")
print(f"X-Gamma energy at equal numbers: {kT * np.log(state_ratio):.3f} eV")
print(f"equal-number pressure, dilute: {P_equal:.2f} GPa")
print(f"Fermi-statistics shift of it: {P_equal_FD - P_equal:+.3f} GPa")
print(f"Gamma-mass-growth shift of it: {P_equal_mass - P_equal:+.3f} GPa")
print(f"L share of electrons there: {100 * L_share:.0f} percent")
print(f"input X shear potential, rough: {Xi_u:.1f} eV")
print(f"assumed extra uniaxial stress: {extra_stress:.1f} GPa")
print(f"drop of lowest X valley from it: {valley_drop:.4f} eV")
print(f"crossing shift from it: {-valley_drop / closing_rate:+.3f} GPa")
print(f"loss of zinc-blende phase, rough: {phase_limit:.0f} GPa")
print("tests ok")
```

Running it gives:

```
input Gamma gap, rough: 1.42 eV
input X-Gamma separation, rough: 0.48 +- 0.02 eV
input L-Gamma separation, rough: 0.29 eV
input Gamma coefficient: 0.110 +- 0.005 eV/GPa
input X coefficient: -0.013 +- 0.003 eV/GPa
input L coefficient: 0.055 eV/GPa
input C11, C12, C44: 119, 54, 59 GPa
input bulk-modulus pressure slope: 4.5 (no unit)
input Gamma mass: 0.067 electron masses
input X masses l, t: 1.30, 0.23 electron masses
input L masses l, t: 1.90, 0.075 electron masses
input temperature: 300 K
input electron density: 1e+17 cm^-3
closing rate: 0.123 eV/GPa
LINEAR CROSSING PRESSURE: 3.90 GPa
same in kbar: 39 kbar
same in atomic units: 1.326e-04 hartree/bohr^3
uncertainty from inputs: 0.25 GPa
Gamma rise at crossing: 0.429 eV
X shift at crossing: -0.051 eV
Gamma share of closing: 89 percent
gap at crossing: 1.85 eV
crossing if X stayed fixed: 4.36 GPa
Gamma-L crossing: 5.27 GPa
L above Gamma at X crossing: 0.075 eV
bulk modulus: 75.7 GPa
linear volume strain at crossing: -0.0516 (no unit)
Gamma gap deformation potential: -8.32 eV
X gap deformation potential: 0.98 eV
lattice constant at P=0, rough: 5.65 angstrom
lattice constant at crossing: 5.56 angstrom
crossing, gaps linear in ln V: 4.39 GPa
crossing, gaps linear in V: 4.52 GPa
low-temperature separation, rough: 0.46 eV
low-temperature crossing: 3.74 GPa
thermal energy: 0.0259 eV
X density-of-states mass: 0.852 electron masses
X/Gamma electron ratio at crossing: 45.4
X-Gamma energy at equal numbers: 0.099 eV
equal-number pressure, dilute: 3.10 GPa
Fermi-statistics shift of it: -0.008 GPa
Gamma-mass-growth shift of it: +0.069 GPa
L share of electrons there: 11 percent
input X shear potential, rough: 6.5 eV
assumed extra uniaxial stress: 0.1 GPa
drop of lowest X valley from it: 0.0067 eV
crossing shift from it: -0.054 GPa
loss of zinc-blende phase, rough: 17 GPa
tests ok
```
